# Thin Resistive Shells: Maxwell's Coated Spheres and the Brick-Layer Boundary Resistivity: verification in Python

```python
"""Maxwell coated spheres versus the brick-layer model of grain boundaries.

Result under test: for thin, highly resistive shells
    rho_eff = rho1 + (delta/d)*rho2,
the brick-layer result with cube period D = d.
rho1, rho2 : resistivity of grain interior and of boundary material
d          : outer diameter of the coated sphere
delta      : full boundary thickness = two shells of thickness delta/2
e = delta/d, r = rho2/rho1; reduced resistivities are in units of rho1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def sphere_from_continuity(s1, s2, e):
    """Solve the dipolar boundary conditions; outer radius is 1.
    Returns effective conductivity and core current / mean current."""
    a = 1.0 - e
    matrix = np.array([[a, -a, -1 / a**2],
                       [s1, -s2, 2 * s2 / a**3],
                       [0, 1, 1]], dtype=complex)
    core, lin, dip = np.linalg.solve(matrix, np.array([0, 0, 1], complex))
    s_eff = s2 * (lin - 2 * dip)
    return s_eff, s1 * core / s_eff


def maxwell(s1, s2, e):
    phi = (1 - e)**3
    return (s2 * (s1 + 2 * s2 + 2 * phi * (s1 - s2))
            / (s1 + 2 * s2 - phi * (s1 - s2)))


def sphere_excess(e, r):
    """Reduced boundary resistivity from the continuity conditions."""
    return (1 / sphere_from_continuity(1.0, 1 / r, e)[0]).real - 1


def exact_excess(e, r):
    x = 1 - (1 - e)**3
    return x / 3 * (r - 1) * (1 + 2 / r) / (1 - 2 * x / 3 * (1 - 1 / r))


def radial_excess(e, profile):
    """Integrate the equivalent resistivity outward through a shell."""
    def slope(log_radius, z):
        s = (np.exp(log_radius) - (1 - e)) / e
        rho = profile(s)
        return (rho - z) * (rho + 2 * z) / rho
    sol = solve_ivp(slope, (np.log(1 - e), 0.0), [1.0],
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[0, -1] - 1


def plane_excess(e, r):
    """Cube with side walls, every cross-section an equipotential."""
    area = (1 - e)**2
    return e * r + (1 - e) / (area + (1 - area) / r) - 1


def tube_excess(e, r):
    """Cube with side walls, no current across the flow direction."""
    area = (1 - e)**2
    return 1 / (area / (1 - e + e * r) + (1 - area) / r) - 1


def brick_excess(e, r, n_core, n_shell):
    """Finite-volume solution for one octant of the coated cube."""
    h0 = e / 2 / n_shell
    length = (1 - e) / 2
    powers = np.arange(n_core)
    q = brentq(lambda g: h0 * np.sum(g**powers) - length, 1.0, 20.0)
    h = np.concatenate([(h0 * q**powers)[::-1], np.full(n_shell, h0)])
    n = len(h)
    in_core = np.arange(n) < n_core
    core = (in_core[:, None, None] & in_core[None, :, None]
            & in_core[None, None, :])
    rho = np.where(core, 1.0, r)
    width = np.meshgrid(h, h, h, indexing="ij")
    volume = width[0] * width[1] * width[2]
    index = np.arange(n**3).reshape(n, n, n)
    diagonal = np.zeros(n**3)
    rows, cols, vals = [], [], []
    for axis in range(3):
        half = rho * width[axis]**2 / (2 * volume)
        half = np.moveaxis(half, axis, 0)
        ids = np.moveaxis(index, axis, 0)
        g = (1 / (half[:-1] + half[1:])).ravel()
        lo, hi = ids[:-1].ravel(), ids[1:].ravel()
        np.add.at(diagonal, lo, g)
        np.add.at(diagonal, hi, g)
        rows += [lo, hi]
        cols += [hi, lo]
        vals += [-g, -g]
        if axis == 0:
            g_in, g_out = 1 / half[0].ravel(), 1 / half[-1].ravel()
            first, last = ids[0].ravel(), ids[-1].ravel()
    diagonal[first] += g_in
    diagonal[last] += g_out
    rows.append(index.ravel())
    cols.append(index.ravel())
    vals.append(diagonal)
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(n**3, n**3)).tocsc()
    source = np.zeros(n**3)
    source[last] = g_out
    v = spsolve(matrix, source, permc_spec="MMD_AT_PLUS_A")
    current = np.sum(g_in * v[first])
    return 0.5 / current - 1


# ---- example: rough parameters, regime of stabilised zirconia ----
d_nm, delta_nm = 500.0, 5.0
sigma1, sigma2 = 2.0e-5, 1.6e-7          # S/cm
temperature, eps_rel = 573.0, 30.0
e = delta_nm / d_nm
rho1, rho2 = 1 / sigma1, 1 / sigma2
r = rho2 / rho1
R = e * r                               # reduced series boundary term

# Closed forms against the continuity conditions, also far from the limit
for e_test in (0.001, 0.01, 0.2, 0.6):
    for r_test in (0.1, 3.0, 125.0):
        direct = sphere_from_continuity(1.0, 1 / r_test, e_test)[0].real
        assert abs(maxwell(1.0, 1 / r_test, e_test) / direct - 1) < 1e-9
        assert abs(exact_excess(e_test, r_test) + 1 - 1 / direct) < 1e-8 / direct
radial = radial_excess(e, lambda s: r)
sphere = sphere_excess(e, r)
assert abs(radial / sphere - 1) < 1e-6

# Leading correction e + 1/r, with e*r held fixed while e shrinks
scaling = []
for e_test in (1e-2, 1e-3, 1e-4):
    r_test = R / e_test
    deviation = sphere_excess(e_test, r_test) / R - 1
    scaling.append(deviation / (e_test + 1 / r_test))
    assert abs(scaling[-1] - 1) < 5 * e_test

# First order in e at fixed contrast: sphere and both cube bounds agree
for r_test in (0.1, 3.0):
    tiny = 1e-5
    law = (r_test - 1) * (r_test + 2) / r_test
    for model in (sphere_excess, plane_excess, tube_excess):
        assert abs(model(tiny, r_test) / tiny / law - 1) < 2e-3

# Core current is the mean current up to a factor 1 + 2e
core_ratio = sphere_from_continuity(1.0, 1 / r, e)[1].real
assert abs(core_ratio - 1 - 2 * e) < 5 * e**2 + 5 * e / r

# Coated cube in three dimensions
low, high = plane_excess(e, r), tube_excess(e, r)
coarse = brick_excess(e, r, 10, 4)
brick = brick_excess(e, r, 16, 8)
mesh_shift = brick / coarse - 1
assert abs(mesh_shift) < 0.003
assert low < brick < high
assert abs(brick / R - 1) < 2 * e + 2 / r
assert abs(brick / sphere - 1) < 1.5 * e
assert abs(sphere - (low + high) / 2) / R < 2e-3

# Graded shell with the same mean resistivity
def mean_profile(u):
    return quad(lambda s: np.exp(u * s * s), 0, 1)[0]

u_top = brentq(lambda u: mean_profile(u) - r, 1.0, 20.0)
graded = radial_excess(e, lambda s: np.exp(u_top * s * s))
assert abs(graded / R - 1) < 0.04

# Complex conductivity: position and height of the boundary arc
eps = eps_rel * const.epsilon_0 / 100    # F/cm
f_gb = sigma2 / (2 * np.pi * eps)
f_bulk = sigma1 / (2 * np.pi * eps)

def complex_rho(f):
    shift = 2j * np.pi * f * eps
    return 1 / sphere_from_continuity(sigma1 + shift, sigma2 + shift, e)[0]

freqs = np.geomspace(f_gb / 5, f_gb * 5, 1201)
f_peak = freqs[np.argmax([-complex_rho(f).imag for f in freqs])]
assert abs(f_peak / f_gb - 1) < 0.05
shift_gb = 2j * np.pi * f_gb * eps
arc = complex_rho(f_gb) - 1 / (sigma1 + shift_gb)
arc_series = e / (sigma2 + shift_gb)
assert abs(arc / arc_series - 1) < 0.04

# Spread of grain sizes at constant boundary thickness
spread = 0.4
nodes, weights = np.polynomial.hermite.hermgauss(40)
weights = weights / weights.sum()
sizes = d_nm * np.exp(np.sqrt(2) * spread * nodes)
s_i = 1 / (1 + delta_nm * r / sizes)
s_mix = brentq(lambda s: np.sum(weights * (s_i - s) / (s_i + 2 * s)),
               s_i.min(), s_i.max())
mixed = 1 / s_mix - 1
assert 1 / np.sum(weights * s_i) < 1 / s_mix < np.sum(weights / s_i)

# Linearity under a test voltage, and contrast at a temperature of use
volts, pellet_cm = 0.1, 0.1
field = volts / pellet_cm
drop = field * d_nm * 1e-7 * sphere / (1 + sphere)
thermal = const.k * temperature / (2 * const.e)
assert drop < 0.01 * thermal
t_use, extra_ev = 1073.0, 0.15
r_use = r * np.exp(-extra_ev * const.e / const.k
                   * (1 / temperature - 1 / t_use))
sphere_use = sphere_excess(e, r_use)

def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())

show("grain diameter = cube period", d_nm, "nm")
show("boundary thickness (two shells)", delta_nm, "nm")
show("one shell thickness", delta_nm / 2, "nm")
show("temperature", temperature, "K")
show("grain conductivity", sigma1, "S/cm")
show("boundary-material conductivity", sigma2, "S/cm")
show("grain resistivity", rho1, "ohm cm", ".5g")
show("boundary-material resistivity", rho2, "ohm cm", ".5g")
show("e = delta/d", e)
show("r = rho2/rho1", r)
show("core volume fraction", (1 - e)**3, "", ".6f")
show("series brick boundary resistivity", R * rho1, "ohm cm", ".6g")
show("Maxwell boundary resistivity", sphere * rho1, "ohm cm", ".6g")
show("Maxwell total resistivity", (1 + sphere) * rho1, "ohm cm", ".6g")
show("series brick total resistivity", (1 + R) * rho1, "ohm cm", ".6g")
show("boundary term if one shell is taken as boundary",
     R * rho1 / 2, "ohm cm", ".6g")
show("Maxwell boundary term above series", 100 * (sphere / R - 1), "%")
show("predicted e + 1/r", 100 * (e + 1 / r), "%")
for e_test, ratio in zip((1e-2, 1e-3, 1e-4), scaling):
    show(f"deviation/(e+1/r) at e={e_test:g}, e*r fixed", ratio, "", ".5f")
show("core current / mean current", core_ratio, "", ".5f")
show("cube plane bound above series", 100 * (low / R - 1), "%")
show("cube 3D solution above series", 100 * (brick / R - 1), "%")
show("cube tube bound above series", 100 * (high / R - 1), "%")
show("cube 3D boundary resistivity", brick * rho1, "ohm cm", ".6g")
show("3D mesh shift of boundary term", 100 * mesh_shift, "%", ".3f")
show("graded shell: top log-resistivity ratio", u_top)
show("graded shell boundary term above series", 100 * (graded / R - 1), "%")
show("thick shell e=0.2, same r: above series",
     100 * (sphere_excess(0.2, r) / (0.2 * r) - 1), "%")
show("conducting shell r=0.1: sphere excess/rho1", sphere_excess(e, 0.1))
show("conducting shell r=0.1: series term/rho1", e * 0.1)
show("relative permittivity, both phases", eps_rel)
show("boundary relaxation frequency", f_gb / 1e3, "kHz")
show("boundary arc peak from Maxwell", f_peak / 1e3, "kHz")
show("grain relaxation frequency", f_bulk / 1e3, "kHz")
show("log-normal size spread (volume weighted)", spread)
show("size spread: boundary term above single-size series",
     100 * (mixed / R - 1), "%")
show("test voltage", volts, "V")
show("pellet thickness", pellet_cm, "cm")
show("voltage per boundary", drop * 1e6, "uV")
show("kT/(2q)", thermal * 1e3, "mV")
show("field in boundary", drop / (delta_nm * 1e-7) / 1e6, "MV/cm")
show("temperature of use", t_use, "K")
show("extra boundary activation energy", extra_ev, "eV")
show("r at temperature of use", r_use)
show("boundary share of resistance at 573 K",
     100 * sphere / (1 + sphere), "%")
show("boundary share at temperature of use",
     100 * sphere_use / (1 + sphere_use), "%")
show("Maxwell above series at temperature of use",
     100 * (sphere_use / (e * r_use) - 1), "%")
print("all good")
```

Output:

```
grain diameter = cube period: 500 nm
boundary thickness (two shells): 5 nm
one shell thickness: 2.5 nm
temperature: 573 K
grain conductivity: 2e-05 S/cm
boundary-material conductivity: 1.6e-07 S/cm
grain resistivity: 50000 ohm cm
boundary-material resistivity: 6.25e+06 ohm cm
e = delta/d: 0.01
r = rho2/rho1: 125
core volume fraction: 0.970299
series brick boundary resistivity: 62500 ohm cm
Maxwell boundary resistivity: 63613.7 ohm cm
Maxwell total resistivity: 113614 ohm cm
series brick total resistivity: 112500 ohm cm
boundary term if one shell is taken as boundary: 31250 ohm cm
Maxwell boundary term above series: 1.782 %
predicted e + 1/r: 1.8 %
deviation/(e+1/r) at e=0.01, e*r fixed: 0.98995
deviation/(e+1/r) at e=0.001, e*r fixed: 0.99903
deviation/(e+1/r) at e=0.0001, e*r fixed: 0.99990
core current / mean current: 1.02004
cube plane bound above series: 0.795 %
cube 3D solution above series: 1.393 %
cube tube bound above series: 2.772 %
cube 3D boundary resistivity: 63370.6 ohm cm
3D mesh shift of boundary term: -0.036 %
graded shell: top log-resistivity ratio: 7.442
graded shell boundary term above series: 0.4439 %
thick shell e=0.2, same r: above series: 21.04 %
conducting shell r=0.1: sphere excess/rho1: -0.1588
conducting shell r=0.1: series term/rho1: 0.001
relative permittivity, both phases: 30
boundary relaxation frequency: 9.587 kHz
boundary arc peak from Maxwell: 9.716 kHz
grain relaxation frequency: 1198 kHz
log-normal size spread (volume weighted): 0.4
size spread: boundary term above single-size series: 1.973 %
test voltage: 0.1 V
pellet thickness: 0.1 cm
voltage per boundary: 28 uV
kT/(2q): 24.69 mV
field in boundary: 5.599e-05 MV/cm
temperature of use: 1073 K
extra boundary activation energy: 0.15 eV
r at temperature of use: 30.35
boundary share of resistance at 573 K: 55.99 %
boundary share at temperature of use: 24 %
Maxwell above series at temperature of use: 4.043 %
all good
```
